# Larmor and Rabi frequencies of a gate-driven hole doublet from its g-matrix

I want two frequencies for a single hole in a silicon FinFET dot: the Larmor frequency in a static magnetic field, and the Rabi frequency when one gate voltage oscillates at resonance. Both follow from a real $3\times3$ matrix $g$ and its derivative with respect to the gate voltage. I also want to know which part of the Rabi frequency can be predicted from Larmor data alone.

## 1. Premises and conventions

- The field is $\mathbf B=B\,\mathbf b$ with $|\mathbf b|=1$. The gate voltage is $V$, and a prime means $d/dV$ at the working point $V_0$.
- The zero-field Hamiltonian $H_0(V)$ contains confinement, strain and spin-orbit coupling and is invariant under time reversal $T$. For one hole $T^2=-1$, so every level is at least doubly degenerate.
- The ground level is exactly twofold degenerate and lies a gap $\Delta$ below the next level.
- I keep first order in $B$, and first order in the drive amplitude $V_{ac}$.
- The drive is $V(t)=V_0+V_{ac}\cos(2\pi f t)$, so $V_{ac}$ is a peak amplitude, not a peak-to-peak or rms value.
- $\mu_B>0$, and $g$ is invertible.
- For a vector $\mathbf k$, the antisymmetric matrix $[\mathbf k]_\times$ is defined by $[\mathbf k]_\times\mathbf u=\mathbf k\times\mathbf u$.

## 2. The doublet Hamiltonian

Let $|1\rangle$ and $|2\rangle=T|1\rangle$ span the ground doublet at some $V$. The field enters to first order through the operators $M_\alpha=\partial H/\partial B_\alpha$ at $B=0$. Time reversal maps $H(\mathbf B)$ to $H(-\mathbf B)$, so $TM_\alpha T^{-1}=-M_\alpha$. Antiunitarity then gives

$$\langle 2|M_\alpha|2\rangle=\langle T1|M_\alpha|T1\rangle=-\langle1|M_\alpha|1\rangle^*=-\langle1|M_\alpha|1\rangle .$$

The projected $M_\alpha$ is therefore a traceless Hermitian $2\times2$ matrix, that is, a real combination of Pauli matrices. I write the coefficients as $\mu_B g_{i\alpha}/2$. Apart from the common energy of the doublet,

$$H=\frac{\mu_B}{2}\,\boldsymbol\sigma\cdot g\mathbf B,\qquad g_{i\alpha}=\frac{1}{\mu_B}\operatorname{Tr}(\sigma_iM_\alpha).$$

The second equation uses $\operatorname{Tr}(\sigma_i\sigma_j)=2\delta_{ij}$. The left index of $g$ belongs to the doublet basis and the right index to real space.

## 3. Larmor frequency

For any real vector $\mathbf a$, $(\boldsymbol\sigma\cdot\mathbf a)^2=|\mathbf a|^2$, and $\boldsymbol\sigma\cdot\mathbf a$ is traceless. Its eigenvalues are $\pm|\mathbf a|$. With $\mathbf a=\mu_BB\,g\mathbf b/2$ the level splitting is

$$hf_L=\mu_BB\,|g\mathbf b|=\mu_BB\sqrt{\mathbf b^TG\,\mathbf b},\qquad G=g^Tg .$$

So at given $\mathbf B$ the Larmor frequency depends on $g$ through $G$ alone.

Conversely, $f_L$ over field directions determines $G$. Directions along the axes $\mathbf e_\alpha$ give the diagonal elements, and $\mathbf b=(\mathbf e_\alpha+\mathbf e_\beta)/\sqrt2$ gives

$$G_{\alpha\beta}=\mathbf b^TG\mathbf b-\tfrac12(G_{\alpha\alpha}+G_{\beta\beta}),\qquad \alpha\neq\beta.$$

If two invertible matrices $g_a$ and $g_b$ share the same $G$, then $Q=g_bg_a^{-1}$ satisfies $Q^TQ=(g_a^{-1})^TG\,g_a^{-1}=1$. Larmor data thus fix $g$ up to an orthogonal matrix on its left.

A fixed change of doublet basis acts in the same place: it sends $g$ to $Rg$ with a constant rotation $R$, and leaves $f_L$ alone.

## 4. Which basis makes $g'$ meaningful

The doublet states move with $V$, so I have to say how the bases at neighbouring voltages are related before I differentiate $g$. I expand the state in the moving basis with coefficients $c_n$. Inside the doublet the Schrödinger equation becomes

$$i\hbar\,\dot c_m=\sum_n\Big[\langle m|H|n\rangle-i\hbar\dot V\,\langle m|\partial_Vn\rangle\Big]c_n .$$

The matrix $K_{mn}=\langle m|\partial_Vn\rangle$ is anti-Hermitian, by differentiating $\langle m|n\rangle=\delta_{mn}$. It is also traceless, because $\langle2|\partial_V2\rangle=\langle1|\partial_V1\rangle^*=-\langle1|\partial_V1\rangle$. A new basis $|\tilde n\rangle=\sum_m|m\rangle W_{mn}$ with

$$\frac{dW}{dV}=-KW,\qquad W(V_0)=1$$

has $\langle\tilde m|\partial_V\tilde n\rangle=[W^\dagger(KW+W')]_{mn}=0$. Since $K$ is anti-Hermitian and traceless, $W$ stays in SU(2), and the new states are again a Kramers pair. I use this parallel-transported basis from here on.

What about the excited levels? They couple to the doublet through terms proportional to $B$ and through terms proportional to $\hbar\dot V$. Eliminating them to second order gives products of two such couplings divided by energies of order $\Delta$. At resonance $\dot V\propto fV_{ac}$ with $f=f_L\propto B$, so each product is of order $B^2$ and is dropped under my premises. What remains is

$$H(t)=\frac{\mu_BB}{2}\,\boldsymbol\sigma\cdot\big[g\mathbf b+g'\mathbf b\,V_{ac}\cos(2\pi ft)\big].$$

### Check: what another moving basis does

Suppose I rotate the basis further by $W=e^{-i\,\delta V\,\mathbf k\cdot\boldsymbol\sigma/2}$, with $\delta V=V_{ac}\cos\omega t$, $\omega=2\pi f$ and $\mathbf k$ constant. To first order in $\delta V$ the derivative changes to $\tilde g'=g'-[\mathbf k]_\times g$. If I used $\tilde g'$ by itself, I could get a different Rabi frequency. The resolution is the additional term $-i\hbar W^\dagger\dot W$.

Let $z$ point along $g\mathbf b$ and take $\mathbf k=k\,\mathbf e_x$. At resonance, $\hbar\omega=hf_L$, the two changes to the Hamiltonian add to

$$\frac{hf_L}{2}\,kV_{ac}\,\big[\sigma_y\cos\omega t+\sigma_x\sin\omega t\big].$$

The first term is the commutator $\tfrac i2\delta V\,[k\sigma_x,\tfrac{hf_L}{2}\sigma_z]$, and the second is $-\tfrac\hbar2k\,\dot{\delta V}\,\sigma_x$. In the frame that rotates with the spin, the bracket becomes $\sigma_y\cos2\omega t+\sigma_x\sin2\omega t$, whose average is zero.

A component of $\mathbf k$ along $g\mathbf b$ leaves the static Hamiltonian unchanged and adds only an oscillating $\sigma_z$ term, which also averages to zero. The Rabi frequency is therefore independent of the moving basis if the extra term is kept. In the parallel-transported basis there is no extra term, and $g'$ suffices.

## 5. Rabi frequency

Let $\mathbf u=g\mathbf b/|g\mathbf b|$. I choose $z$ along $\mathbf u$ and $x$ along the part of $g'\mathbf b$ perpendicular to $\mathbf u$. Then

$$H(t)=\frac{hf_L}{2}\sigma_z+(a_\parallel\sigma_z+a_\perp\sigma_x)\cos\omega t,$$

$$a_\parallel=\frac{\mu_BBV_{ac}}{2}\,\mathbf u\cdot g'\mathbf b,\qquad a_\perp=\frac{\mu_BBV_{ac}}{2}\,|\mathbf u\times g'\mathbf b| .$$

I set $f=f_L$ and pass to the rotating frame with $e^{-i\omega t\sigma_z/2}$. This cancels the static term, leaves $\sigma_z$ unchanged, and sends $\sigma_x$ to $\sigma_x\cos\omega t-\sigma_y\sin\omega t$:

$$H_{rot}=a_\parallel\sigma_z\cos\omega t+a_\perp\big(\sigma_x\cos^2\omega t-\sigma_y\sin\omega t\cos\omega t\big).$$

For $|a_\parallel|,a_\perp\ll hf_L$ I replace $H_{rot}$ by its average over one period, which is first order in the drive. The averages of $\cos\omega t$ and $\sin\omega t\cos\omega t$ vanish, and that of $\cos^2\omega t$ is $1/2$. Hence

$$\overline{H_{rot}}=\frac{a_\perp}{2}\sigma_x .$$

Starting from an eigenstate of $\sigma_z$, the flip probability is $\sin^2(a_\perp t/2\hbar)=\sin^2(\pi f_Rt)$ with $f_R=a_\perp/h$. Inserting $a_\perp$,

$$\boxed{\,f_R=\frac{\mu_BBV_{ac}}{2h}\,\frac{|(g\mathbf b)\times(g'\mathbf b)|}{|g\mathbf b|}\,}$$

The factor $1/2$ can be traced as follows. The Hamiltonian carries $\mu_B/2$, the rotating-frame average contributes another $1/2$, and the splitting of $\tfrac{a_\perp}2\sigma_x$ is $a_\perp$, which restores one factor of 2.

Two consequences are useful.

**Ratio.** Dividing by $f_L$ gives

$$\frac{f_R}{f_L}=\frac{V_{ac}}{2}\,\frac{|(g\mathbf b)\times(g'\mathbf b)|}{|g\mathbf b|^2},$$

which does not depend on $B$ at fixed field direction.

**Longitudinal counterpart.** Differentiating $|g\mathbf b|$ gives $f_L'=\mu_BB\,\mathbf u\cdot g'\mathbf b/h$. The identity $|\mathbf u\times\mathbf a|^2+(\mathbf u\cdot\mathbf a)^2=|\mathbf a|^2$ then yields

$$f_R^2+\Big(\frac{V_{ac}f_L'}{2}\Big)^2=\Big(\frac{\mu_BBV_{ac}}{2h}\Big)^2|g'\mathbf b|^2 .$$

The slope of the Larmor frequency measures the longitudinal part of $g'\mathbf b$, and the Rabi frequency measures the transverse part.

## 6. Tensor modulation and iso-Zeeman driving

### Drives that leave every Larmor frequency unchanged

Suppose $G'=0$, so that $f_L'=0$ for every field direction. Then $g^Tg'+g'^Tg=0$, and $g^Tg'$ is antisymmetric. So is

$$g'g^{-1}=(g^{-1})^T\,(g^Tg')\,g^{-1}.$$

Hence $g'=[\boldsymbol\Omega]_\times g$ for some vector $\boldsymbol\Omega$. Such a drive can still rotate the spin. Since $\mathbf u\times(\boldsymbol\Omega\times\mathbf u)=\boldsymbol\Omega-\mathbf u(\mathbf u\cdot\boldsymbol\Omega)=\boldsymbol\Omega_\perp$, the boxed formula gives

$$f_R=\tfrac12f_LV_{ac}|\boldsymbol\Omega_\perp| .$$

This is iso-Zeeman driving.

### Splitting a general $g'$

Two derivatives with the same $G'$ differ by a term $[\boldsymbol\Omega]_\times g$, by the argument just given. Therefore $G'$ alone does not say how much of $g'$ should be called iso-Zeeman, and I need a convention. I use the principal magnetic axes:

$$g=UDA^T,\qquad D=\mathrm{diag}(g_1,g_2,g_3),$$

with rotations $U$ and $A$. The columns of $A$ are the principal axes in real space, and $G=AD^2A^T$. I assume that the $g_i^2$ are distinct, so that the axes can be followed smoothly with $V$.

Differentiating $UU^T=1$ and $AA^T=1$ shows that $U'U^T=[\boldsymbol\omega]_\times$ and $A'A^T=[\boldsymbol\nu]_\times$ are antisymmetric. The product rule gives

$$g'=\underbrace{UD'A^T-g[\boldsymbol\nu]_\times}_{g'_{T}}+\underbrace{[\boldsymbol\omega]_\times g}_{g'_{I}} .$$

The part $g'_T$ is g-tensor modulation: principal g-factors change, or their axes turn. The part $g'_I$ is iso-Zeeman.

Larmor data determine $D'$ up to the signs of the $g_i$, and they determine $\boldsymbol\nu$. With $N=A^T[\boldsymbol\nu]_\times A$,

$$(A^TG'A)_{ii}=2g_ig_i',\qquad (A^TG'A)_{ij}=N_{ij}(g_j^2-g_i^2)\quad(i\ne j).$$

The vector $\boldsymbol\omega$ appears in neither equation. Finding it takes information beyond $G(V)$, such as Rabi frequencies.

The boxed formula contains $g'$ linearly inside the modulus, so the parts add as vectors:

$$f_R=|\mathbf F_T+\mathbf F_I|,\qquad \mathbf F_{T,I}=\frac{\mu_BBV_{ac}}{2h}\,\mathbf u\times g'_{T,I}\mathbf b .$$

### A second convention

For positive $g_i$ I can also write $g=RP$ with $P=\sqrt G$ and $R=UA^T$, and freeze $R$ instead of $U$. Then $R'R^T=[\boldsymbol\omega-R\boldsymbol\nu]_\times$, so the vector $\boldsymbol\omega-R\boldsymbol\nu$ replaces $\boldsymbol\omega$ in the iso-Zeeman part. The two parts change, while their sum $g'$ and hence $f_R$ do not. When I quote a split I must name the convention.

## 7. A planar case in closed form

I choose the doublet basis and the real-space axes such that $U=A=1$ at $V_0$. Let both rotations be about $y$, with rates $\boldsymbol\omega=\omega_y\mathbf e_y$ and $\boldsymbol\nu=\nu_y\mathbf e_y$, and let the field lie in the $xz$ plane, $\mathbf b=(\sin\theta,0,\cos\theta)$. Then

$$g\mathbf b=(g_1\sin\theta,\;0,\;g_3\cos\theta),$$

$$g'_T\mathbf b=(g_1'\sin\theta-g_1\nu_y\cos\theta,\;0,\;g_3'\cos\theta+g_3\nu_y\sin\theta),$$

$$g'_I\mathbf b=\omega_y\,(g_3\cos\theta,\;0,\;-g_1\sin\theta).$$

All these vectors lie in the $xz$ plane, so each cross product with $g\mathbf b$ has a $y$ component alone:

$$X_T=(g_3g_1'-g_1g_3')\sin\theta\cos\theta-g_1g_3\nu_y,\qquad X_I=\omega_y|g\mathbf b|^2 .$$

The Rabi frequency is

$$f_R=\frac{\mu_BBV_{ac}}{2h|g\mathbf b|}\,|X_T+X_I| .$$

The two mechanisms add or cancel according to their signs. The Larmor slope is

$$f_L'=\frac{\mu_BB}{h|g\mathbf b|}\big[g_1g_1'\sin^2\theta+g_3g_3'\cos^2\theta+\nu_y(g_3^2-g_1^2)\sin\theta\cos\theta\big],$$

with no $\omega_y$, as it must be. The values of $g_2$ and $g_2'$ drop out because $b_y=0$.

## 8. Numbers for a model silicon FinFET hole dot

I take $x$ along the fin, $y$ across it and $z$ normal to the wafer, and assume that the planar case applies. The field is 0.3 T at $\theta=$ 50° from $z$ towards $x$, and the gate amplitude is $V_{ac}=$ 3 mV.

The following are assumed parameters of the model dot:

| Parameter | Assumed value |
|---|---|
| $g_1$ | 1.6 |
| $g_3$ | 2.6 |
| $g_1'$ | 1.5 V$^{-1}$ |
| $g_3'$ | −2.0 V$^{-1}$ |
| $\nu_y$ | 0.3 rad/V |
| $\omega_y$ | 1.2 rad/V |
| orbital gap $\Delta$ | 4 meV |

I also assume $g_2$ positive and different from $g_1$ and $g_3$.

**Larmor frequency.** The effective g-factor is $|g\mathbf b|=$ 2.07, which gives $f_L=$ 8.70 GHz. The splitting $hf_L=$ 0.0360 meV is less than one fiftieth of the assumed gap.

**Rabi frequency.** The signed $y$ components of $\mathbf F_T$ and $\mathbf F_I$ are, in the two conventions:

| Convention | Tensor modulation (MHz) | Iso-Zeeman (MHz) | Modulus of sum (MHz) |
|---|---|---|---|
| $U$ frozen | 6.83 | 15.7 | 22.5 |
| $R$ frozen | 10.7 | 11.7 | 22.5 |

Both rows give the same $f_R=$ 22.5 MHz, so a full spin flip takes $1/(2f_R)=$ 22.2 ns. The ratio $f_R/f_L=$ 0.00259 is below one hundredth, in line with the averaging premise.

**Longitudinal part.** The Larmor slope is $f_L'=$ −0.243 GHz/V. The corresponding $V_{ac}|f_L'|/2=$ 0.364 MHz is less than a tenth of $f_R$, so at this field direction $g'\mathbf b$ is mainly transverse.

**Sign of the iso-Zeeman part.** If I reverse $\omega_y$ and keep everything else, $f_L$ and $f_L'$ stay the same, but the two contributions now oppose each other and $f_R$ falls to 8.83 MHz. Two model dots with identical Larmor maps, including their first-order gate dependence, can thus have different Rabi frequencies.